# Overlapping Space-Charge Layers and the Centre Potential of a Nanocrystalline Grain: test program

```python
# Result under test: between two equally charged walls the mid-plane potential
# of a grain never equals its bulk value (zero), and its offset follows from
#   H = 2 exp(-um/2) [K(k) - F(arcsin(ts), k)],  k = exp(-um),
#   ts = exp(-(us-um)/2),  s^2 = 2 (cosh us - cosh um).
# H = half width / Debye length; um, us = centre and wall potential times e/kT;
# s = wall charge * Debye length / (permittivity * kT/e).
# Mobile defects have charges +e and -e and density n0 each in the bulk.
# Independent side: finite-volume solution of Poisson's equation in SI units.
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ellipj, ellipkinc, ellipkm1

T = 900.0                    # K
eps_r = 10.0
n0 = 1e22                    # m^-3
sigma = 5e-4                 # C/m^2 on each face
sites = 6e28                 # m^-3, rough cation site density of LiF
neighbour = 0.2e-9           # m, rough Li-F distance
E_pair = 2.4                 # eV, rough Schottky pair formation energy
eps = eps_r * epsilon_0
VT = k * T / e
lam = np.sqrt(eps * VT / (2 * e * n0))
s = sigma * lam / (eps * VT)
u_iso = 2 * np.arcsinh(s / 2)
nm = 1e-9


def poisson(d, left, right, density=n0, fixed=0.0, sphere=False, N=4000):
    """Potential in volts; 'fixed' is a uniform immobile density of charge +e."""
    x = np.linspace(0, d / 2, N + 1) if sphere else np.linspace(-d/2, d/2, N + 1)
    dx = x[1] - x[0]
    faces = np.concatenate(([x[0]], (x[1:] + x[:-1]) / 2, [x[-1]]))
    area = faces**2 if sphere else np.ones(N + 2)
    vol = np.diff(faces**3) / 3 if sphere else np.diff(faces)
    wall = np.zeros(N + 1)
    wall[0] += area[0] * left
    wall[-1] += area[-1] * right
    mean = (wall.sum() / vol.sum() / e + fixed) / (2 * density)
    phi = np.full(N + 1, VT * np.arcsinh(mean))
    g = eps * area[1:-1] / dx
    for _ in range(200):
        flux = g * np.diff(phi)
        rho = e * (fixed - 2 * density * np.sinh(phi / VT))
        res = wall + vol * rho
        res[:-1] += flux
        res[1:] -= flux
        band = np.zeros((3, N + 1))
        band[0, 1:] = g
        band[2, :-1] = g
        band[1] = -vol * 2 * e * density * np.cosh(phi / VT) / VT
        band[1, :-1] -= g
        band[1, 1:] -= g
        step = solve_banded((1, 1), band, -res)
        phi = phi + np.clip(step, -2 * VT, 2 * VT)
        if np.max(np.abs(step)) < 1e-9:
            return x, phi
    raise RuntimeError("Newton iteration did not converge")


def width(um, us):
    """Half width in Debye lengths from centre and wall potential."""
    ts = np.exp(-(us - um) / 2)
    K = ellipkm1(-np.expm1(-2 * um))
    return 2 * np.exp(-um / 2) * (K - ellipkinc(np.arcsin(ts), np.exp(-2 * um)))


def wall_value(um):
    return np.arccosh(np.cosh(um) + s**2 / 2)


def centre_fixed_charge(H):
    return brentq(lambda um: width(um, wall_value(um)) - H, 1e-12, 20, xtol=1e-14)


def centre_fixed_potential(H, us):
    return brentq(lambda um: width(um, us) - H, 1e-12, us * (1 - 1e-12), xtol=1e-14)


def ceiling(H):
    return brentq(lambda um: 2 * np.exp(-um / 2) * ellipkm1(-np.expm1(-2 * um)) - H,
                  1e-12, 30)


def profile(X, um):
    """Closed-form potential at X Debye lengths from the centre."""
    sn, cn, dn, ph = ellipj(np.exp(um / 2) * X / 2, np.exp(-2 * um))
    return um - 2 * np.log(cn / dn)


print("LiF-like model layer, illustrative; vacancy density set well below that of LiF")
print(f"temperature {T:.0f} K, relative permittivity {eps_r:.0f}")
print(f"bulk vacancy density n0 {n0*1e-6:.1e} cm^-3 of each kind")
print(f"wall charge per face {sigma*100:.3f} uC/cm2")
print(f"thermal voltage kT/e {VT*1e3:.2f} mV")
print(f"Debye length {lam/nm:.2f} nm")
print(f"dimensionless wall charge s {s:.4f}")
print(f"isolated wall potential {u_iso*VT*1e3:.2f} mV = {u_iso:.4f} kT/e")
print(f"tail factor tanh(u_iso/4) {np.tanh(u_iso/4):.4f}")

print("columns: d nm | h/Debye | centre mV | wall mV | two-tail estimate mV |")
print(" flat estimate mV | centre at fixed wall potential mV | sphere centre mV |")
print(" centre Li-vacancy density/n0 | conduction factor mean(exp u)")
previous = np.inf
for d_nm in (20, 50, 100, 200, 400, 800):
    d = d_nm * nm
    H = d / 2 / lam
    um = centre_fixed_charge(H)
    us = wall_value(um)
    x, phi = poisson(d, sigma, sigma)
    # tolerance covers the second-order mesh error at the wall
    assert np.max(np.abs(phi - VT * profile(np.abs(x) / lam, um))) < 2e-5
    assert abs(phi[len(x)//2] / VT / um - 1) < 1e-3
    assert 0 < um < previous
    previous = um
    mean_sinh = quad(lambda X: np.sinh(profile(X, um)), 0, H)[0] / H
    assert abs(mean_sinh / (s / H) - 1) < 1e-6
    flat = np.arcsinh(s / H)
    assert um < flat < us
    tails = 8 * np.tanh(u_iso / 4) * np.exp(-H)
    if d_nm == 800:
        assert abs(phi[len(x)//2] / VT / tails - 1) < 1e-3
    held = centre_fixed_potential(H, u_iso)
    ball = poisson(d, 0.0, sigma, sphere=True)[1][0]
    factor = quad(lambda X: np.exp(profile(X, um)), 0, H)[0] / H
    mv = 1e3 * VT
    print(f"{d_nm:4d} | {H:.3f} | {um*mv:.3f} | {us*mv:.2f} | {tails*mv:.3f} | "
          f"{flat*mv:.2f} | {held*mv:.3f} | {ball*1e3:.3f} | "
          f"{np.exp(um):.3f} | {factor:.3f}")

for target in (1e-3, 1e-2, VT):
    um = target / VT
    print(f"width at which centre offset is {target*1e3:.2f} mV: "
          f"{2*lam*width(um, wall_value(um))/nm:.1f} nm")

# Start at the centre with zero field and find where the wall value is reached.
reach = []
for start in (1e-3, 1e-6, 1e-9):
    def hit(X, y):
        return y[0] - u_iso
    hit.terminal = True
    run = solve_ivp(lambda X, y: [y[1], np.sinh(y[0])], (0, 60), [start, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-16, events=hit)
    reach.append(run.t_events[0][0])
    assert abs(reach[-1] - width(start, u_iso)) < 1e-5
    print(f"centre offset {start:.0e} kT/e needs half width {reach[-1]:.4f} Debye lengths")
assert np.allclose(np.diff(reach), np.log(1000), atol=1e-4)
print(f"increase per factor 1000: {reach[2]-reach[1]:.4f}; ln(1000) {np.log(1000):.4f}")

# Fixed wall potential, solved directly as a boundary-value problem.
d = 100 * nm
H = d / 2 / lam
grid = np.linspace(-H, H, 101)
bvp = solve_bvp(lambda X, y: np.vstack((y[1], np.sinh(y[0]))),
                lambda a, b: np.array([a[0] - u_iso, b[0] - u_iso]),
                grid, np.vstack((np.full(101, u_iso), np.zeros(101))), tol=1e-8)
assert bvp.success
assert abs(bvp.sol(0.0)[0] - centre_fixed_potential(H, u_iso)) < 1e-6

# Weak charge, thin grain and very strong charge.
x, phi = poisson(d, sigma / 1000, sigma / 1000)
assert abs(phi[len(x)//2] / VT / (s / 1000 / np.sinh(H)) - 1) < 1e-3
x, phi = poisson(2 * nm, sigma, sigma, N=400)
H_thin = nm / lam
gap = np.arcsinh(s / H_thin) - phi[200] / VT
assert abs(gap / (s * H_thin / 6) - 1) < 0.02
strong = 200 * eps * VT / lam
x, phi = poisson(d, strong, strong)
top = ceiling(H)
# a finite charge acts like a slightly wider grain, hence the small gap
assert 0 < top - phi[len(x)//2] / VT < 0.03
print(f"100 nm, centre ceiling for unlimited wall charge {top*VT*1e3:.2f} mV")
print(f"100 nm, centre at wall charge {strong*100:.3f} uC/cm2: {phi[len(x)//2]*1e3:.2f} mV")

# Controls: opposite charges, and a shorter Debye length.
x, phi = poisson(d, -sigma, sigma)
mid = len(x) // 2
field = (phi[mid + 1] - phi[mid - 1]) / (x[mid + 1] - x[mid - 1])
assert abs(phi[mid]) < 1e-8 and field > 1e5
print(f"100 nm, opposite charges: |centre| {abs(phi[mid])*1e3:.4f} mV, "
      f"|field| {abs(field)*1e-8:.4f} MV/cm")
x, phi = poisson(d, sigma, sigma, density=100 * n0)
assert 0 < phi[mid] < 1e-5
print(f"100 nm, n0 times 100: Debye {lam/10/nm:.2f} nm, centre {phi[mid]*1e3:.5f} mV")

print("neglected effects")
for ppm in (0.1, 1.0):
    D = ppm * 1e-6 * sites
    bulk = VT * np.arcsinh(D / (2 * n0))
    x, phi = poisson(d, sigma, sigma, fixed=D)
    print(f"100 nm, {ppm} ppm divalent cations ({D*1e-6:.1e} cm^-3): "
          f"centre minus new bulk {(phi[mid]-bulk)*1e3:.2f} mV")
bjerrum = e / (4 * np.pi * eps * VT)
print(f"Bjerrum length {bjerrum/nm:.3f} nm; bulk correlation energy/kT {bjerrum/(2*lam):.4f}")
bound = 6 * n0 / sites * np.exp(bjerrum / neighbour)
print(f"associated vacancy pairs / free vacancies, Coulomb estimate in the bulk {bound:.4f}")
us20 = wall_value(centre_fixed_charge(10 * nm / lam))
print(f"largest Li-vacancy site fraction, 20 nm grain {n0*np.exp(us20)/sites:.2e}")
print(f"bulk vacancies of one kind in a 100 nm cube {n0*d**3:.1f}")
print(f"mean spacing of wall charges on one face {np.sqrt(e/sigma)/nm:.1f} nm")
print(f"field at the wall {sigma/eps*1e-8:.4f} MV/cm")
T_cool = 800.0
drop = np.exp(-E_pair * e / (2 * k) * (1 / T_cool - 1 / T))
print(f"at {T_cool:.0f} K, pair energy {E_pair} eV: n0 factor {drop:.3f}, "
      f"Debye length {lam*np.sqrt(T_cool/T/drop)/nm:.1f} nm")
print("no test failed")
```

It prints:

```
LiF-like model layer, illustrative; vacancy density set well below that of LiF
temperature 900 K, relative permittivity 10
bulk vacancy density n0 1.0e+16 cm^-3 of each kind
wall charge per face 0.050 uC/cm2
thermal voltage kT/e 77.56 mV
Debye length 46.29 nm
dimensionless wall charge s 3.3707
isolated wall potential 200.62 mV = 2.5867 kT/e
tail factor tanh(u_iso/4) 0.5694
columns: d nm | h/Debye | centre mV | wall mV | two-tail estimate mV |
 flat estimate mV | centre at fixed wall potential mV | sphere centre mV |
 centre Li-vacancy density/n0 | conduction factor mean(exp u)
  20 | 0.216 | 257.856 | 284.46 | 284.664 | 266.92 | 189.971 | 336.857 | 27.793 | 31.240
  50 | 0.540 | 174.920 | 235.96 | 205.878 | 196.27 | 155.180 | 247.760 | 9.539 | 12.567
 100 | 1.080 | 105.864 | 212.41 | 119.970 | 143.94 | 101.820 | 171.554 | 3.916 | 6.423
 200 | 2.160 | 39.347 | 202.14 | 40.738 | 95.22 | 39.131 | 89.246 | 1.661 | 3.515
 400 | 4.320 | 4.693 | 200.64 | 4.697 | 55.62 | 4.692 | 20.317 | 1.062 | 2.225
 800 | 8.641 | 0.062 | 200.62 | 0.062 | 29.54 | 0.062 | 0.547 | 1.001 | 1.612
width at which centre offset is 1.00 mV: 543.2 nm
width at which centre offset is 10.00 mV: 329.7 nm
width at which centre offset is 77.56 mV: 132.1 nm
centre offset 1e-03 kT/e needs half width 8.4241 Debye lengths
centre offset 1e-06 kT/e needs half width 15.3318 Debye lengths
centre offset 1e-09 kT/e needs half width 22.2396 Debye lengths
increase per factor 1000: 6.9078; ln(1000) 6.9078
100 nm, centre ceiling for unlimited wall charge 166.15 mV
100 nm, centre at wall charge 2.967 uC/cm2: 164.74 mV
100 nm, opposite charges: |centre| 0.0000 mV, |field| 0.0288 MV/cm
100 nm, n0 times 100: Debye 4.63 nm, centre 0.00106 mV
neglected effects
100 nm, 0.1 ppm divalent cations (6.0e+15 cm^-3): centre minus new bulk 90.89 mV
100 nm, 1.0 ppm divalent cations (6.0e+16 cm^-3): centre minus new bulk 25.27 mV
Bjerrum length 1.857 nm; bulk correlation energy/kT 0.0201
associated vacancy pairs / free vacancies, Coulomb estimate in the bulk 0.0108
largest Li-vacancy site fraction, 20 nm grain 6.53e-06
bulk vacancies of one kind in a 100 nm cube 10.0
mean spacing of wall charges on one face 17.9 nm
field at the wall 0.0565 MV/cm
at 800 K, pair energy 2.4 eV: n0 factor 0.145, Debye length 114.8 nm
no test failed
```
